## Diffuse walls and the free-molecular logarithm

Gas flows along $x$ between parallel plates at $y=0$ and $y=h$, driven by a pressure gradient at uniform temperature $T$. With $v_0=\sqrt{2kT/m}$ and viscosity $\mu$, write the mass flow per unit width as

$$\dot M = G\,\frac{h^2}{v_0}\left(-\frac{dp}{dx}\right),\qquad d=\frac{ph}{\mu v_0}.$$

For the BGK equation and walls that reflect diffusely,

$$G\sim\frac{1}{\sqrt\pi}\ln\frac1d\qquad(d\to0).$$

The assumption examined here is diffuse reflection. It is replaced by Maxwell's wall condition: a fraction $s$ of the arriving molecules is reflected specularly, and the fraction $\alpha=1-s$ is re-emitted with the Maxwellian of the wall at rest. The diffuse wall is $s=0$, and $0\le s<1$ throughout.

### Where the assumption enters

The plates have no ends, and the pressure changes by a small fraction over the lengths $h$ and $h/d$. Terms of second order in the gradient are dropped. Molecular velocities are $v_0\mathbf c$, the flow velocity is $v_0U$, and $\eta=y/h$. The BGK collision frequency is $\nu=p/\mu$, so that $d=\nu h/v_0$.

Write the distribution as $f_p(1+\varphi)$, where $f_p$ is the Maxwellian at rest with the local pressure $p(x)$. The linearised equation is

$$v_0c_x\frac1p\frac{dp}{dx}+\frac{v_0c_y}{h}\frac{\partial\varphi}{\partial\eta}=\nu\,(2c_xU-\varphi).$$

Its solution is odd in $c_x$, so density and temperature are unperturbed. Set $K=-(h/p)\,dp/dx$, $\varphi=Kc_x\psi(\eta,c)$ and $c=c_y$. Then

$$c\,\frac{\partial\psi}{\partial\eta}+d\,\psi=1+d\,\langle\psi\rangle,\qquad \langle\psi\rangle=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}\psi\,e^{-c^2}dc,$$

and $U=K\langle\psi\rangle/2$. Since the density is $2p/v_0^2$, integrating the mass flux across the gap gives

$$G=\int_0^1\langle\psi\rangle\,d\eta .$$

The wall condition for $c>0$ is

$$\psi(0,c)=s\,\psi(0,-c),\qquad \psi(1,-c)=s\,\psi(1,c).$$

The re-emitted part is absent because it carries no mean tangential momentum. Here the assumption enters: for $s=0$ every molecule leaves the wall with $\psi=0$, and its memory of the driving force starts afresh. For $s>0$ part of that memory survives the reflection.

### The flow without the collisional source

First omit $d\langle\psi\rangle$ on the right, and call the solution $\psi_0$. The symmetry $\psi_0(0,-c)=\psi_0(1,c)$ turns the condition at the lower wall into $\psi_0(0,c)=s\,\psi_0(1,c)$. For $c>0$, with $E=e^{-d/c}$,

$$\psi_0(\eta,c)=\frac1d\left[1-\frac{(1-s)\,e^{-d\eta/c}}{1-sE}\right].$$

Integrate over $\eta$, add the equal contribution from $c<0$, and substitute $c=td$, so that $E=e^{-1/t}$. The resulting part of $G$ is

$$B=\frac{2}{\sqrt\pi}\int_0^\infty e^{-d^2t^2}g(t)\,dt,\qquad g(t)=1-\frac{(1-s)\,t\,(1-E)}{1-sE}.$$

Rearrangement separates the diffuse wall from the effect of specular reflection:

$$g=\underbrace{1-t(1-E)}_{g_0}+s\,\frac{t(1-E)^2}{1-sE}
=g_0+\sum_{n=1}^\infty s^n\,t(1-E)^2E^{\,n-1}.$$

The first correction therefore has the integrand $g_1=t(1-E)^2$. Let $B_0$ and $B_1$ denote the integrals $B$ with $g_0$ and $g_1$ in place of $g$. Every term of the series is positive, and $0<E<1$, so

$$B=B_0+sB_1+R,\qquad 0\le R\le\frac{s}{1-s}\,sB_1 .$$

### The logarithm and its constant

At large $t$, $g_0=1/(2t)+O(t^{-2})$ and $g_1=1/t+O(t^{-2})$. For a function $g$ that is bounded on $0\le t\le1$ and behaves as $b/t+O(t^{-2})$ at large $t$, subtract $b/t$ on $t>1$. With Euler's constant $\gamma$,

$$\int_1^\infty e^{-d^2t^2}\frac{dt}{t}=\ln\frac1d-\frac\gamma2+o(1),$$

and hence

$$\int_0^\infty e^{-d^2t^2}g\,dt=b\left(\ln\frac1d-\frac\gamma2\right)+C+o(1),$$

$$C=\int_0^1g\,dt+\int_1^\infty\left(g-\frac bt\right)dt .$$

To find $C$, put $z=1/t$ and insert a factor $z^\varepsilon$ with $0<\varepsilon<1$:

$$C=\lim_{\varepsilon\to0}\left[\int_0^\infty z^{\varepsilon-2}\,g(1/z)\,dz-\frac b\varepsilon\right].$$

For the diffuse term, $g_0=(e^{-z}-1+z)/z$, and the integral is $\Gamma(\varepsilon-2)$. For the correction, use

$$(1-e^{-z})^2=(e^{-2z}-1+2z)-2(e^{-z}-1+z),$$

which gives $(2^{2-\varepsilon}-2)\,\Gamma(\varepsilon-2)$. The recurrence of the gamma function yields

$$\Gamma(\varepsilon-2)=\frac{\Gamma(1+\varepsilon)}{\varepsilon(\varepsilon-1)(\varepsilon-2)}=\frac1{2\varepsilon}+\frac12\left(\frac32-\gamma\right)+O(\varepsilon).$$

The two constants are therefore

$$C_0=\frac12\left(\frac32-\gamma\right),\qquad C_1=\frac32-\gamma-2\ln2 .$$

With the abbreviation $\Lambda=\ln(1/d)+\tfrac32(1-\gamma)$,

$$B_0=\frac{\Lambda}{\sqrt\pi}+o(1),\qquad B_1=\frac{2}{\sqrt\pi}\,(\Lambda-2\ln2)+o(1).$$

### Restoring the collisional source

Let $\mathcal T$ be the operator that takes a source $S(\eta)$ to $\langle\psi\rangle$, where $c\,\partial_\eta\psi+d\psi=S$ with the same wall condition. It is linear and maps positive sources to positive results, because $\psi$ sums the source along a molecule's past path with positive weights. The full problem reads $\langle\psi\rangle=\mathcal T(1+d\langle\psi\rangle)$.

Let $q=\mathcal T1=\langle\psi_0\rangle$. The formula for $\psi_0$ makes $q$ concave in $\eta$ and symmetric about the midplane. Its minimum $q_w$ is at the walls and its maximum $q_c$ is at the centre. Positivity then gives $q_w^n\le\mathcal T^n1\le q_c^n$. When $dq_c<1$, repeated substitution gives a convergent series for $G$. Summing its bounds as geometric series, and using $\int_0^1 q\,d\eta=B$, yields

$$\frac{B}{1-dq_w}\le G\le\frac{B}{1-dq_c}.$$

For $c>0$, $\psi_0$ is at most the smaller of $1/d$ and $1/[(1-s)c]$. Thus $q_c=O(\ln(1/d))$ at fixed $s$, and $G-B=O(d\ln^2 d)$ tends to zero. The result to first order in $s$ is

$$G=\frac{1}{\sqrt\pi}\Big[\Lambda+2s\,(\Lambda-2\ln2)\Big]+O\!\left(s^2\ln\frac1d\right)+o(1),$$

where $o(1)$ refers to $d\to0$ at fixed $s$.

The correction is itself logarithmic, so it changes the coefficient of the leading term. Keeping all orders in $s$, the coefficient of $1/t$ in $g$ is $\tfrac12+s/(1-s)$, and

$$G\sim\frac{2-\alpha}{\alpha}\,\frac1{\sqrt\pi}\ln\frac1d .$$

Viscous flow without slip has the mass flow $\rho h^3(-dp/dx)/(12\mu)$ per width, which is $G=d/6$. If $G$ is continuous in $d$ and approaches this law at large $d$, it grows at both ends of the range and has a minimum between them. This argument needs a positive coefficient of the logarithm, which every $0<\alpha\le1$ supplies.

### Water vapour between two wafers

Take water vapour at 1 Pa and 300 K between wafers 0.2 mm apart, with a molecular mass of 18 amu. The viscosity is an assumed 10⁻⁵ Pa s, and the wafer surfaces have an assumed $\alpha$ of 0.9. The numbers below belong to this model. They give

- $v_0$ = 526 m/s,
- $d$ = 0.0380,
- $\Lambda$ = 3.90.

To first order in $s$, the leading logarithm alone assigns the specular fraction a relative correction $2s$, or 20 percent. The constant reduces this. The first correction to $G$ is

$$\Delta G=\frac{2s}{\sqrt\pi}\,(\Lambda-2\ln2),$$

with the value 0.284. Relative to the diffuse value $\Lambda/\sqrt\pi$, it is 12.9 percent.

At this finite $d$, the integrals for $B$, $q_w$ and $q_c$ can be evaluated directly. They include all orders in $s$, and the inequalities for $G$ include the collisional source:

| Quantity | Diffuse walls | Walls with $\alpha$ = 0.9 |
|---|---:|---:|
| $B$ | 2.22 | 2.53 |
| lower bound on $G$ | 2.39 | 2.77 |
| upper bound on $G$ | 2.43 | 2.81 |

The two intervals for $G$ do not overlap. At the same pressure gradient, replacing the diffuse walls raises the mass flow by between 14.0 and 17.5 percent.